**Muonic 2p levels coupled to a rotating deformed nucleus**

The program builds the quadrupole matrix that mixes muonic 2p states of angular momentum j with rotor states of even spin I at fixed total F. The radial coupling q(j',j) comes from Dirac functions for a finite nucleus, and B is the rotational constant. Assertions compare the quadrupole form factor with direct Coulomb integration, the Dirac solver with the point-nucleus energy formula, and the nonrelativistic inverse-cube average with a light-nucleus solution. The spectrum of the coupled matrices is also compared with that of an uncoupled 90-state Hamiltonian built from Cartesian angular integrals. Further assertions cover the projection identity and the explicit angular matrices for F = 1/2, 3/2 and 5/2. For the model nucleus with Z = 70, the F = 1/2 coupling is 66 keV, compared with a first rotational energy of 90 keV. The output shows strong mixing at F = 3/2 and a lowering of the uncoupled ground configuration by about 23 keV. It also gives a second-order upper bound of about 17 keV on the lowering of that configuration by muonic states outside 2p.

## Program and output

```python
"""
Dynamic E2 hyperfine structure of muonic 2p levels in a deformed nucleus.
Result under test, for total angular momentum F = I + j:
  H = delta*(E_j + B*I*(I+1)) - q(j',j)*A_F(I'j',Ij)
  q(j',j) = K * integral (G'G + S'S) f dr,  K = (e^2/4 pi eps0)*Q0/2
G, S: large and small Dirac radial functions; f = r^2/R^5 inside the
nuclear radius R and 1/r^3 outside; Q0: intrinsic quadrupole moment;
B: rotational constant; I: even nuclear spin; j: muon angular momentum.
A_F is the angular matrix of P2(n.r), n being the nuclear symmetry axis.
Lengths are in fm; the radial solver uses MeV, level matrices use keV.
"""
from math import pi, sqrt, factorial
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import lpmv
from sympy import Rational
from sympy.physics.wigner import wigner_3j, wigner_6j

# Model parameters
Z, MASS_NUMBER = 70, 170
R_NUC, Q0, B_ROT = 6.6, 700.0, 15.0

HC = sc.hbar * sc.c / sc.e * 1e9
COUL = sc.e / (4 * pi * sc.epsilon_0) * 1e9
ALPHA = COUL / HC
TO_MEV = sc.c**2 / sc.e * 1e-6
muon_mass = sc.physical_constants["muon mass"][0] * TO_MEV
nuclear_mass = MASS_NUMBER * sc.physical_constants["atomic mass constant"][0] * TO_MEV
M_RED = muon_mass * nuclear_mass / (muon_mass + nuclear_mass)
K = COUL * Q0 / 2 * 1e3
E2PLUS = 6 * B_ROT


def form_factor(r, radius):
    return np.where(r < radius, r**2 / radius**5, 1 / r**3)


# Form factor from direct Coulomb integration over a slightly deformed surface
def odd_deformation_potential(z, beta):
    x_nodes, x_weights = np.polynomial.legendre.leggauss(80)
    t_nodes, t_weights = np.polynomial.legendre.leggauss(6)
    y20 = sqrt(5 / (4 * pi)) * (3 * x_nodes**2 - 1) / 2
    half_width = R_NUC * beta * y20
    s = R_NUC + half_width[:, None] * t_nodes[None, :]
    distance = np.sqrt(s**2 + z**2 - 2 * s * z * x_nodes[:, None])
    shell = half_width * ((s**2 / distance) @ t_weights)
    density = 3 * Z / (4 * pi * R_NUC**3)
    return 0.5 * 2 * pi * density * np.dot(x_weights, shell)


small_beta = 1e-3
small_q0 = 3 * Z * R_NUC**2 * small_beta / sqrt(5 * pi)
for z_test in (0.5 * R_NUC, 1.6 * R_NUC):
    direct = odd_deformation_potential(z_test, small_beta)
    derived = small_q0 / 2 * float(form_factor(z_test, R_NUC))
    assert abs(direct / derived - 1) < 1e-4


# Dirac bound states: outward and inward integration, matched at 4 Bohr radii
def muon_state(charge, radius, kappa, low, high):
    bohr = HC / (ALPHA * charge * M_RED)
    scale = M_RED * (ALPHA * charge)**2 / 8
    r_start, r_match, r_max = 1e-3 * radius, 4 * bohr, 45 * bohr

    def potential(r):
        if r < radius:
            return -charge * COUL * (3 - (r / radius)**2) / (2 * radius)
        return -charge * COUL / r

    def integrate(binding, dense=False):
        plus = 2 * M_RED - binding

        def rhs(r, y):
            v = potential(r)
            return [-kappa * y[0] / r + (plus - v) / HC * y[1],
                    kappa * y[1] / r + (binding + v) / HC * y[0]]

        v0 = potential(0.0)
        slope = r_start / (HC * (2 * abs(kappa) + 1))
        if kappa < 0:
            start = [1.0, (binding + v0) * slope]
        else:
            start = [(plus - v0) * slope, 1.0]
        options = dict(method="DOP853", rtol=1e-11, atol=1e-13, dense_output=dense)
        outward = solve_ivp(rhs, (r_start, r_match), start, **options)
        inward = solve_ivp(rhs, (r_max, r_match),
                           [1.0, -sqrt(binding / plus)], **options)
        assert outward.success and inward.success
        return outward, inward

    def mismatch(binding):
        outward, inward = integrate(binding)
        u, v = outward.y[:, -1], inward.y[:, -1]
        return (u[0] * v[1] - u[1] * v[0]) / (np.linalg.norm(u) * np.linalg.norm(v))

    binding = brentq(mismatch, low * scale, high * scale, xtol=1e-12)
    outward, inward = integrate(binding, True)
    ratio = outward.y[0, -1] / inward.y[0, -1]
    nodes, weights = np.polynomial.legendre.leggauss(80)
    r_parts, w_parts, y_parts = [], [], []
    for left, right in ((r_start, radius), (radius, r_match), (r_match, r_max)):
        r = (left + right) / 2 + (right - left) / 2 * nodes
        r_parts.append(r)
        w_parts.append((right - left) / 2 * weights)
        y_parts.append(outward.sol(r) if right <= r_match else ratio * inward.sol(r))
    r, w = np.concatenate(r_parts), np.concatenate(w_parts)
    y = np.concatenate(y_parts, axis=1)
    y /= sqrt(np.dot(w, y[0]**2 + y[1]**2))
    if np.dot(w, y[0]) < 0:
        y = -y
    return binding, r, w, y


# Solver against the point-nucleus Dirac energy
for kappa, tolerance in ((1, 1e-5), (-2, 1e-6)):
    b_small = muon_state(Z, 0.002, kappa, 0.72, 1.3)[0]
    root = sqrt(kappa**2 - (ALPHA * Z)**2)
    b_point = M_RED * (1 - 1 / sqrt(1 + (ALPHA * Z / (2 - abs(kappa) + root))**2))
    assert abs(b_small / b_point - 1) < tolerance

# Nonrelativistic inverse-cube average against a light-nucleus Dirac solution
light_z, light_radius = 5, 0.02
_, r_l, w_l, y_l = muon_state(light_z, light_radius, -2, 0.72, 1.3)
inverse_cube = np.dot(w_l, (y_l**2).sum(axis=0) * form_factor(r_l, light_radius))
light_bohr = HC / (ALPHA * light_z * M_RED)
assert abs(inverse_cube * 24 * light_bohr**3 - 1) < 5e-3

# Finite-nucleus 2p states and radial couplings
HALF, THREE = Rational(1, 2), Rational(3, 2)
JS = (HALF, THREE)
b_half, r_grid, w_grid, y_half = muon_state(Z, R_NUC, 1, 0.72, 1.3)
b_three, _, _, y_three = muon_state(Z, R_NUC, -2, 0.72, 1.3)
assert np.all(y_half[0] > 0) and np.all(y_three[0] > 0)
wave = {HALF: y_half, THREE: y_three}
FINE = (b_half - b_three) * 1e3
muon_energy = {HALF: 0.0, THREE: FINE}
f_grid = form_factor(r_grid, R_NUC)
component = {(a, b): [K * np.dot(w_grid, wave[a][c] * wave[b][c] * f_grid)
                      for c in (0, 1)] for a in JS for b in JS}
q = {pair: sum(parts) for pair, parts in component.items()}


# Racah formula for the angular matrix
def angular(F, I1, j1, I2, j2):
    rotor = (-1)**I1 * sqrt((2*I1 + 1) * (2*I2 + 1)) * float(wigner_3j(I1, 2, I2, 0, 0, 0))
    muon = ((-1)**int(j1 + HALF) * sqrt((2*j1 + 1) * (2*j2 + 1))
            * float(wigner_3j(j1, 2, j2, HALF, 0, -HALF)))
    if rotor == 0 or muon == 0:
        return 0.0
    return (-1)**int(I2 + j1 + F) * float(wigner_6j(F, j1, I1, 2, I2, j2)) * rotor * muon


def block(F, i_max):
    basis = [(I, j) for I in range(0, i_max + 1, 2) for j in JS
             if abs(F - j) <= I <= F + j]
    A = np.array([[angular(F, I1, j1, I2, j2) for I2, j2 in basis]
                  for I1, j1 in basis])
    radial = np.array([[q[j1, j2] for _, j2 in basis] for _, j1 in basis])
    H = np.diag([muon_energy[j] + B_ROT * I * (I + 1) for I, j in basis]) - radial * A
    return basis, A, H


# Independent Hamiltonian in the uncoupled basis, from Cartesian angular integrals
x, wx = np.polynomial.legendre.leggauss(12)
phi = 2 * pi * np.arange(24) / 24
X, PHI = [g.ravel() for g in np.meshgrid(x, phi, indexing="ij")]
W = np.repeat(wx, 24) * 2 * pi / 24
S = np.sqrt(1 - X**2)
UNIT = np.array([S * np.cos(PHI), S * np.sin(PHI), X])


def ylm(l, m):
    if abs(m) > l:
        return np.zeros(len(X), complex)
    if m < 0:
        return (-1)**m * ylm(l, -m).conj()
    norm = sqrt((2*l + 1) / (4 * pi) * factorial(l - m) / factorial(l + m))
    return norm * lpmv(m, l, X) * np.exp(1j * m * PHI)


def spinor(j, l, m):
    a, b = sqrt((l + m + 0.5) / (2*l + 1)), sqrt((l - m + 0.5) / (2*l + 1))
    up, down = (a, b) if j > l else (-b, a)
    return np.array([up * ylm(l, round(m - 0.5)), down * ylm(l, round(m + 0.5))])


rotor_labels = [(I, m) for I in (0, 2, 4) for m in range(-I, I + 1)]
rotor_functions = np.array([ylm(I, m) for I, m in rotor_labels])
muon_labels = [(j, -float(j) + k) for j in JS for k in range(int(2*j + 1))]
spinors = [np.array([spinor(float(j), 1, m) for j, m in muon_labels]),
           np.array([spinor(float(j), 0 if j == HALF else 2, m) for j, m in muon_labels])]
weights = [np.array([[component[a, b][c] for b, _ in muon_labels]
                     for a, _ in muon_labels]) for c in (0, 1)]
n_rot, n_mu = len(rotor_labels), len(muon_labels)
H_full = (np.kron(np.diag([B_ROT * I * (I + 1) for I, _ in rotor_labels]), np.eye(n_mu))
          + np.kron(np.eye(n_rot), np.diag([muon_energy[j] for j, _ in muon_labels]))
          ).astype(complex)
for i in range(3):
    for k in range(3):
        product = W * UNIT[i] * UNIT[k]
        nuclear = (rotor_functions.conj() * product) @ rotor_functions.T
        nuclear = nuclear - (i == k) * np.eye(n_rot) / 3
        muonic = sum(weights[c] * np.einsum("asn,n,bsn->ab", spinors[c].conj(),
                                          product, spinors[c]) for c in (0, 1))
        H_full -= 1.5 * np.kron(nuclear, muonic)
assert np.allclose(H_full, H_full.conj().T, atol=1e-8)
levels_full = np.linalg.eigvalsh(H_full)
levels_blocks = []
for twice_f in range(1, 12, 2):
    F = Rational(twice_f, 2)
    values = np.linalg.eigvalsh(block(F, 4)[2])
    levels_blocks.extend(np.repeat(values, twice_f + 1))
assert len(levels_blocks) == len(levels_full)
assert np.allclose(np.sort(levels_blocks), levels_full, atol=1e-6)

# Projection identity and explicit matrices
for twice_f in (1, 3, 5, 7):
    basis, A, _ = block(Rational(twice_f, 2), 8)
    assert len(basis) == (2 if twice_f == 1 else 3)
    unit = np.eye(len(A))
    assert np.allclose((A - 0.4 * unit) @ (A + 0.2 * unit), 0, atol=1e-12)
A1, A3, A5 = [block(Rational(n, 2), 8)[1] for n in (1, 3, 5)]
assert np.allclose(np.abs(A1), [[0, sqrt(2)/5], [sqrt(2)/5, 0.2]])
assert A1[1, 1] > 0
assert np.allclose(np.abs(A3), 0.2 * (np.ones((3, 3)) - np.eye(3)))
assert np.allclose(np.diag(A5), [0, -1/7, 1/7])
assert np.allclose([A5[0, 1]**2, A5[0, 2]**2, A5[1, 2]**2], [2/175, 12/175, 24/1225])
for A in (A3, A5):
    assert A[0, 1] * A[0, 2] * A[1, 2] > 0

# Size of the coupling and second-order effect of muonic states outside 2p
bohr = HC / (ALPHA * Z * M_RED)
point_coupling = K / (24 * bohr**3)
electron_bohr = sc.physical_constants["Bohr radius"][0] * 1e15 / Z
electron_coupling = K / (24 * electron_bohr**3)
coupling_half = sqrt(2) / 5 * abs(q[HALF, THREE])
assert 1/3 < coupling_half / E2PLUS < 3
upper_half = FINE + E2PLUS - q[THREE, THREE] / 5
second_order = -coupling_half**2 / upper_half
exact_half = np.linalg.eigvalsh(block(HALF, 8)[2])[0]
b_3p, _, _, y_3p = muon_state(Z, R_NUC, -2, 0.35, 0.60)
gap_3p = (b_half - b_3p) * 1e3 + E2PLUS
q_3p = K * np.dot(w_grid, (y_half * y_3p).sum(axis=0) * f_grid)
shift_3p = 2/25 * q_3p**2 / gap_3p
total_square = K**2 / 5 * np.dot(w_grid, (y_half**2).sum(axis=0) * f_grid**2)
outside_bound = (total_square - coupling_half**2) / gap_3p
assert 0 < shift_3p < outside_bound

print(f"Z = {Z}, mass number = {MASS_NUMBER}")
print(f"nuclear radius R = {R_NUC:.2f} fm")
print(f"intrinsic quadrupole moment Q0 = {Q0:.1f} fm^2")
print(f"first-order deformation beta = {Q0*sqrt(5*pi)/(3*Z*R_NUC**2):.4f}")
print(f"rotational constant B = {B_ROT:.2f} keV")
print(f"rotational energy E(2+) = {E2PLUS:.2f} keV")
print(f"rotational energy E(4+) = {20*B_ROT:.2f} keV")
print(f"reduced muon rest energy = {M_RED*1e3:.2f} keV")
print(f"muonic Bohr radius a = {bohr:.4f} fm")
print(f"prefactor K = {K:.2f} keV fm^3")
print(f"point nonrelativistic coupling K<r^-3> = {point_coupling:.2f} keV")
print(f"same coupling for an electron = {electron_coupling:.4e} keV")
print(f"binding 2p1/2 = {b_half*1e3:.2f} keV")
print(f"binding 2p3/2 = {b_three*1e3:.2f} keV")
print(f"2p fine-structure interval = {FINE:.2f} keV")
print(f"q(1/2,3/2) = {q[HALF, THREE]:.2f} keV")
print(f"q(3/2,3/2) = {q[THREE, THREE]:.2f} keV")
print(f"F=1/2 off-diagonal magnitude = {coupling_half:.2f} keV")
print(f"its ratio to E(2+) = {coupling_half/E2PLUS:.3f}")
print(f"F=3/2 magnitude q(1/2,3/2)/5 = {abs(q[HALF, THREE])/5:.2f} keV")
print(f"F=3/2 magnitude q(3/2,3/2)/5 = {q[THREE, THREE]/5:.2f} keV")
print(f"gap (3/2,0) minus (1/2,2) = {FINE-E2PLUS:.2f} keV")
print("Levels relative to uncoupled (j,I)=(1/2,0); weights follow")
for F in (HALF, THREE, Rational(5, 2)):
    basis, _, H = block(F, 8)
    print(f"F={F} basis (j,I): " + ", ".join(f"({j},{I})" for I, j in basis))
    print("  diagonal: " + ", ".join(f"{v:.2f}" for v in np.diag(H)) + " keV")
    energies, vectors = np.linalg.eigh(H)
    for n, energy in enumerate(energies):
        print(f"  E = {energy:.2f} keV; weights "
              + ", ".join(f"{v:.4f}" for v in vectors[:, n]**2))
print(f"F=1/2 lower level, second order = {second_order:.2f} keV")
print(f"F=1/2 lower level, diagonalized = {exact_half:.2f} keV")
print(f"gap to (3p3/2,I=2) = {gap_3p:.2f} keV")
print(f"second-order lowering by 3p3/2 = {shift_3p:.2f} keV")
print(f"bound on lowering by all non-2p states = {outside_bound:.2f} keV")
print("PASS")
```

Running it gives:

```
Z = 70, mass number = 170
nuclear radius R = 6.60 fm
intrinsic quadrupole moment Q0 = 700.0 fm^2
first-order deformation beta = 0.3033
rotational constant B = 15.00 keV
rotational energy E(2+) = 90.00 keV
rotational energy E(4+) = 300.00 keV
reduced muon rest energy = 105587.92 keV
muonic Bohr radius a = 3.6585 fm
prefactor K = 503987.59 keV fm^3
point nonrelativistic coupling K<r^-3> = 428.83 keV
same coupling for an electron = 4.8607e-05 keV
binding 2p1/2 = 3536.67 keV
binding 2p3/2 = 3411.41 keV
2p fine-structure interval = 125.26 keV
q(1/2,3/2) = 233.34 keV
q(3/2,3/2) = 231.05 keV
F=1/2 off-diagonal magnitude = 66.00 keV
its ratio to E(2+) = 0.733
F=3/2 magnitude q(1/2,3/2)/5 = 46.67 keV
F=3/2 magnitude q(3/2,3/2)/5 = 46.21 keV
gap (3/2,0) minus (1/2,2) = 35.26 keV
Levels relative to uncoupled (j,I)=(1/2,0); weights follow
F=1/2 basis (j,I): (1/2,0), (3/2,2)
  diagonal: 0.00, 169.05 keV
  E = -22.71 keV; weights 0.8941, 0.1059
  E = 191.77 keV; weights 0.1059, 0.8941
F=3/2 basis (j,I): (3/2,0), (1/2,2), (3/2,2)
  diagonal: 125.26, 90.00, 215.26 keV
  E = 34.48 keV; weights 0.3144, 0.5711, 0.1145
  E = 156.22 keV; weights 0.5981, 0.3894, 0.0126
  E = 239.83 keV; weights 0.0875, 0.0395, 0.8729
F=5/2 basis (j,I): (1/2,2), (3/2,2), (3/2,4)
  diagonal: 90.00, 248.27, 392.26 keV
  E = 72.69 keV; weights 0.9289, 0.0303, 0.0408
  E = 249.07 keV; weights 0.0412, 0.9412, 0.0176
  E = 408.76 keV; weights 0.0299, 0.0285, 0.9417
F=1/2 lower level, second order = -25.77 keV
F=1/2 lower level, diagonalized = -22.71 keV
gap to (3p3/2,I=2) = 2094.06 keV
second-order lowering by 3p3/2 = 0.45 keV
bound on lowering by all non-2p states = 16.51 keV
PASS
```
